# Pairwise instability of wet elastic line arrays at conserved gap liquid: a numerical check

```python
"""Pairing instability of a periodic array of wet elastic lines.
Result under test: for slender clamped lines with freely sliding menisci and
the liquid area of every gap conserved, the balanced uniform state first loses
stability to displacements of alternating sign, at
    gamma*cos(theta) = D*s^2 / (16*kappa*h^4),  kappa = (1/8 + 1/sqrt(60))/2.
D: plane-strain bending stiffness of a line, s: gap, w: line thickness,
h: wet height, gamma: liquid surface tension, theta: contact angle.
Scaled work uses heights in h, displacements in s, energies in D*s^2/h^3 and
the load = gamma*cos(theta)*h^4/(D*s^2).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

NODES, WEIGHTS = np.polynomial.legendre.leggauss(16)
NODES, WEIGHTS = (NODES + 1) / 2, WEIGHTS / 2      # rule on [0, 1]
kappa = 0.5 * (1 / 8 + 1 / np.sqrt(60))
load_crit = 1 / (16 * kappa)


def bending_matrix(powers):
    """Integral over [0,1] of products of second derivatives of z**p."""
    p = np.asarray(powers, float)
    a = p * (p - 1)
    return np.outer(a, a) / (p[:, None] + p[None, :] - 3)


def hessian(func, x0, step=1e-3):
    n = len(x0)
    out = np.zeros((n, n))
    unit = step * np.eye(n)
    for i in range(n):
        for j in range(i, n):
            val = (func(x0 + unit[i] + unit[j]) - func(x0 + unit[i] - unit[j])
                   - func(x0 - unit[i] + unit[j]) + func(x0 - unit[i] - unit[j]))
            out[i, j] = out[j, i] = val / (4 * step**2)
    return out


# ---- many-line energy, liquid area conserved separately in every gap
POWERS = np.array([2, 3, 4])
K3 = bending_matrix(POWERS)


def gap_changes(flat, count, walls):
    c = flat.reshape(count, 3)
    if walls:
        zero = np.zeros((1, 3))
        return np.diff(np.vstack([zero, c, zero]), axis=0)
    return np.roll(c, -1, axis=0) - c


def sealed_energy(flat, count, walls):
    """Liquid energy per unit load; heights solve the area condition."""
    g = gap_changes(flat, count, walls)
    t = np.ones(len(g))
    for _ in range(7):
        area = t + np.sum(g * t[:, None]**(POWERS + 1) / (POWERS + 1), axis=1)
        width = 1 + np.sum(g * t[:, None]**POWERS, axis=1)
        t = t - (area - 1) / width
    return -2 * np.sum(t)


def array_modes(count, walls=False):
    liquid = hessian(lambda x: sealed_energy(x, count, walls), np.zeros(3 * count))
    vals, vecs = eigh(-liquid, np.kron(np.eye(count), K3))
    return vals, vecs[:, -1].reshape(count, 3)


vals8, mode8 = array_modes(8)
q8 = 2 * np.pi * np.arange(1, 8) / 8
assert np.allclose(vals8[-7:], np.sort(16 * kappa * np.sin(q8 / 2)**2), rtol=1e-3)
tips = mode8.sum(axis=1)
assert np.allclose(tips[1:] / tips[:-1], -1, atol=1e-3)
mode_area = (mode8 / (POWERS + 1)).sum(axis=1) / tips
assert np.allclose(mode_area, np.sqrt(3 / 20), rtol=1e-3)
vals7, _ = array_modes(7)
assert np.isclose(vals7[-1], 16 * kappa * np.sin(3 * np.pi / 7)**2, rtol=1e-3)
vals5, mode5 = array_modes(5, walls=True)
assert np.isclose(vals5[-1], 16 * kappa * np.cos(np.pi / 12)**2, rtol=1e-3)
tips5 = mode5.sum(axis=1)
assert np.all(tips5[1:] * tips5[:-1] < 0)


# ---- round meniscus between rigid parallel walls: curvature of the gap energy
def round_meniscus(width, area, angle):
    def energy(alpha):
        radius = width / (2 * np.sin(alpha))
        segment = radius**2 * (alpha - np.sin(alpha) * np.cos(alpha))
        return 2 * radius * alpha - 2 * np.cos(angle) * (area + segment) / width
    best = minimize_scalar(energy, bounds=(0.05, 1.5), method="bounded",
                           options={"xatol": 1e-9})
    return best.fun, best.x


ang, dd = np.radians(60), 1e-2
e0, alpha0 = round_meniscus(1.0, 3.0, ang)
curvature = (round_meniscus(1 + dd, 3.0, ang)[0] - 2 * e0
             + round_meniscus(1 - dd, 3.0, ang)[0]) / dd**2
assert abs(alpha0 - (np.pi / 2 - ang)) < 1e-5
assert np.isclose(curvature, -4 * np.cos(ang) * 3.0, rtol=1e-3)

# ---- energy beyond second order along the critical alternating mode
ratio = np.sqrt(3 / 20)
phi = np.polynomial.Polynomial(
    [0, 0, ratio / 2 + 1 / 4, -ratio / 6 - 1 / 6, 1 / 24]) / (2 * kappa)
phi_area = phi.integ()
slope_top = phi.deriv()(1.0)


def area_below(t):
    """Area under the mode; the dry part above z = 1 stays straight."""
    if t <= 1:
        return phi_area(t)
    return phi_area(1.0) + (t - 1) + slope_top * (t - 1)**2 / 2


def pair_excess(a):
    heights = [brentq(lambda t: t + sign * 2 * a * area_below(t) - 1, 0.5, 1.5,
                      xtol=1e-15, rtol=1e-15) for sign in (1, -1)]
    bend = np.sum(WEIGHTS * phi.deriv(2)(NODES)**2)
    return a**2 * bend - 2 * load_crit * (sum(heights) - 2)


quartic = -(8 / 3) * load_crit * (24 * ratio + 36 * ratio**2 * slope_top)
assert quartic < 0
assert np.isclose(pair_excess(0.01) / 0.01**4, quartic, rtol=0.02)

# ---- liquid free to move between gaps: no threshold, alternation still worst
n_ex, load_ex = 6, 0.1 * load_crit


def exchange_energy(x):
    g = gap_changes(x[:3 * n_ex], n_ex, False)
    t = 1 + x[3 * n_ex:]
    filled = t + np.sum(g * t[:, None]**(POWERS + 1) / (POWERS + 1), axis=1)
    return 2 * load_ex * np.sum(filled - t)


hx = hessian(exchange_energy, np.zeros(4 * n_ex))
m = 3 * n_ex
elastic = hx[:m, :m] + np.kron(np.eye(n_ex), K3)
reduced = hx[m:, m:] - hx[m:, :m] @ np.linalg.solve(elastic, hx[:m, m:])
ev, evec = np.linalg.eigh((reduced + reduced.T) / 2)
assert np.isclose(ev[0], -(2 * load_ex)**2 * 4 / 3, rtol=1e-3)
assert np.allclose(evec[1:, 0] / evec[:-1, 0], -1, atol=1e-3)


# ---- thick tilted walls and circular meniscus, alternating mode, h = 1
def finite_geometry_load(gap, width, angle):
    powers = np.array([2, 3, 4, 5])
    amp = 1e-3 * gap

    def gap_energy(c, a):
        poly = np.polynomial.Polynomial(np.concatenate([[0, 0], c]))
        d1, d2 = poly.deriv(), poly.deriv(2)

        def wall(z):
            return gap / 2 + a * poly(z) - width / 4 * a**2 * d1(z)**2

        def tilt(z):
            return a * d1(z) - width / 2 * a**2 * d1(z) * d2(z)

        def area(t):
            al = np.pi / 2 - angle - np.arctan(tilt(t))
            seg = (wall(t) / np.sin(al))**2 * (al - np.sin(al) * np.cos(al))
            return 2 * t * np.sum(WEIGHTS * wall(t * NODES)) - seg

        al0 = np.pi / 2 - angle
        area0 = gap - (gap / 2 / np.sin(al0))**2 * (al0 - np.sin(al0) * np.cos(al0))
        t = brentq(lambda u: (area(u) - area0) / gap, 0.9, 1.1,
                   xtol=1e-15, rtol=1e-15)
        al = np.pi / 2 - angle - np.arctan(tilt(t))
        wet = t * np.sum(WEIGHTS * np.sqrt(1 + tilt(t * NODES)**2))
        return 2 * wall(t) * al / np.sin(al) - 2 * np.cos(angle) * wet

    base = gap_energy(np.zeros(4), 0.0)

    def form(c):
        return (gap_energy(c, amp) + gap_energy(c, -amp) - 2 * base) / amp**2

    eye = np.eye(4)
    single = [form(v) for v in eye]
    b = np.diag(single)
    for i in range(4):
        for j in range(i):
            b[i, j] = b[j, i] = (form(eye[i] + eye[j]) - single[i] - single[j]) / 2
    return np.cos(angle) / (eigh(-b, bending_matrix(powers))[0][-1] * gap**2)


slender = finite_geometry_load(0.002, 0.002, ang)
assert np.isclose(slender, load_crit, rtol=5e-3)


# ---- compliance from moments and shear forces, SI units
def coupling(h, stiffness, shear=np.inf, foot=0.0):
    """Largest phi(h)*integral(phi) per twice the stored elastic energy."""
    z = h * NODES
    moments = np.array([h - z, (h - z)**2 / 2])
    forces = np.array([np.ones_like(z), h - z])
    root = np.array([h, h**2 / 2])
    c = (h * (moments * WEIGHTS) @ moments.T / stiffness
         + h * (forces * WEIGHTS) @ forces.T / shear + foot * np.outer(root, root))
    return 0.5 * (c[0, 1] + np.sqrt(c[0, 0] * c[1, 1]))


assert np.isclose(coupling(1.0, 1.0), kappa, rtol=1e-10)

# rotation of a line foot on an elastic half-space under linear traction
xo, wo = np.polynomial.legendre.leggauss(40)
log_integral = 0.0
for x, wt in zip(xo, wo):
    inner = sum(quad(lambda u: u * np.log(abs(x - u)), lo, hi)[0]
                for lo, hi in ((-1, x), (x, 1)))
    log_integral += wt * x * inner
foot_coeff = -2 * 144 / np.pi * log_integral / 16
assert np.isclose(foot_coeff, 18 / np.pi, rtol=1e-3)

# ---- worked example: rough typical polymer resist lines dried from water
# Thresholds are for slender clamped lines with freely sliding menisci, unless a
# label names a correction. All the corrections together lower the critical
# height further than any one printed here.
nm = 1e-9
w, s, top, h = 20 * nm, 20 * nm, 60 * nm, 57 * nm
modulus, poisson, gamma, theta = 2e9, 0.35, 0.072, np.radians(60)
plane = modulus / (1 - poisson**2)
D = plane * w**3 / 12
gc = gamma * np.cos(theta)
pressure = 2 * gc / s
gc_crit = D * s**2 / (16 * kappa * h**4)
h_crit = (D * s**2 / (16 * kappa * gc))**0.25
shear = 5 / 6 * modulus / (2 * (1 + poisson)) * w
foot = foot_coeff / (plane * w**2)


def height_limit(**extra):
    return brentq(lambda x: 16 * gc / s**2 * coupling(x, D, **extra) - 1,
                  0.2 * h_crit, 1.1 * h_crit)


assert np.isclose(height_limit(), h_crit, rtol=1e-8)
h_shear = height_limit(shear=shear)
h_both = height_limit(shear=shear, foot=foot)
h_geom = h_crit
for _ in range(30):
    previous = h_geom
    h_geom = (finite_geometry_load(s / h_geom, w / h_geom, theta)
              * D * s**2 / gc)**0.25
assert abs(h_geom - previous) < 1e-5 * h_geom
r = top / h
closing = (r - 1) / area_below(r)
k_cut = np.sqrt(16 * gamma * np.cos(theta)**2 * h**3 / (3 * D * s**3))
wave = 2 * np.pi / k_cut

print(f"kappa = {kappa:.5f}")
print(f"critical scaled load, formula = {load_crit:.5f}")
print(f"critical scaled load, 8-line ring Hessian = {1 / vals8[-1]:.5f}")
print(f"critical scaled load, 7-line ring Hessian = {1 / vals7[-1]:.5f}")
print(f"critical scaled load, 5 lines between walls = {1 / vals5[-1]:.5f}")
print(f"critical scaled load, full geometry, s/h=w/h=0.002 = {slender:.5f}")
print("tip displacements, 8-line ring:", np.round(tips / tips[0], 3))
print("tip displacements, 5 lines between walls:",
      np.round(tips5 / np.max(np.abs(tips5)), 3))
print(f"mode area / (h * tip displacement) = {mode_area[0]:.4f}")
print(f"mode slope at wet height (scaled) = {slope_top:.4f}")
print(f"quartic energy coefficient per pair (scaled) = {quartic:.3f}")
print(f"same from nonlinear energy at a = 0.01 s = {pair_excess(0.01) / 1e-8:.3f}")
print(f"free exchange at 0.1 of critical load: lowest eigenvalue = {ev[0]:.5f}")
print(f"line width = {w / nm:.0f} nm, gap = {s / nm:.0f} nm")
print(f"line height = {top / nm:.0f} nm, wet height = {h / nm:.0f} nm")
print(f"Young modulus = {modulus / 1e9:.1f} GPa, Poisson ratio = {poisson:.2f}")
print(f"surface tension = {gamma * 1e3:.0f} mN/m, "
      f"contact angle = {np.degrees(theta):.0f} deg")
print(f"bending stiffness D = {D:.4e} N m")
print(f"capillary suction = {pressure / 1e6:.2f} MPa")
print(f"absolute liquid pressure = {(constants.atm - pressure) / 1e6:.2f} MPa")
print(f"gamma cos(theta) present = {gc * 1e3:.2f} mN/m")
print(f"gamma cos(theta) critical, alternating = {gc_crit * 1e3:.2f} mN/m")
print(f"gamma cos(theta) critical, period of 3 lines = "
      f"{gc_crit / np.sin(np.pi / 3)**2 * 1e3:.2f} mN/m")
print(f"gamma cos(theta) critical, period of 4 lines = "
      f"{gc_crit / np.sin(np.pi / 4)**2 * 1e3:.2f} mN/m")
print(f"present / critical load = {gc / gc_crit:.3f}")
print(f"critical wet height = {h_crit / nm:.2f} nm")
print(f"critical wet height / line width = {h_crit / w:.3f}")
print(f"gap narrowing when liquid reaches the top, flat meniscus = {closing * s / nm:.2f} nm "
      f"({100 * closing:.1f} % of gap, at the wet height)")
print(f"critical wet height with shear = {h_shear / nm:.2f} nm")
print(f"foot rotation coefficient = {foot_coeff:.4f}")
print(f"critical wet height with shear and soft foot = {h_both / nm:.2f} nm")
print(f"critical wet height with tilt, thickness, round meniscus = "
      f"{h_geom / nm:.2f} nm")
print(f"critical wet height with half the modulus = {h_crit / 2**0.25 / nm:.2f} nm")
print(f"estimated cutoff wavelength along trench, no stiffness along the lines = {wave / nm:.0f} nm")
print(f"cutoff wavelength / wet height = {wave / h:.2f}")
print("OK")
```

Printed output:

```
kappa = 0.12705
critical scaled load, formula = 0.49193
critical scaled load, 8-line ring Hessian = 0.49193
critical scaled load, 7-line ring Hessian = 0.51756
critical scaled load, 5 lines between walls = 0.52725
critical scaled load, full geometry, s/h=w/h=0.002 = 0.49101
tip displacements, 8-line ring: [ 1. -1.  1. -1.  1. -1.  1. -1.]
tip displacements, 5 lines between walls: [-0.5    0.866 -1.     0.866 -0.5  ]
mode area / (h * tip displacement) = 0.3873
mode slope at wet height (scaled) = 1.4180
quartic energy coefficient per pair (scaled) = -22.239
same from nonlinear energy at a = 0.01 s = -22.261
free exchange at 0.1 of critical load: lowest eigenvalue = -0.01291
line width = 20 nm, gap = 20 nm
line height = 60 nm, wet height = 57 nm
Young modulus = 2.0 GPa, Poisson ratio = 0.35
surface tension = 72 mN/m, contact angle = 60 deg
bending stiffness D = 1.5195e-15 N m
capillary suction = 3.60 MPa
absolute liquid pressure = -3.50 MPa
gamma cos(theta) present = 36.00 mN/m
gamma cos(theta) critical, alternating = 28.32 mN/m
gamma cos(theta) critical, period of 3 lines = 37.77 mN/m
gamma cos(theta) critical, period of 4 lines = 56.65 mN/m
present / critical load = 1.271
critical wet height = 53.68 nm
critical wet height / line width = 2.684
gap narrowing when liquid reaches the top, flat meniscus = 2.38 nm (11.9 % of gap, at the wet height)
critical wet height with shear = 51.23 nm
foot rotation coefficient = 5.7296
critical wet height with shear and soft foot = 44.48 nm
critical wet height with tilt, thickness, round meniscus = 48.39 nm
critical wet height with half the modulus = 45.14 nm
estimated cutoff wavelength along trench, no stiffness along the lines = 164 nm
cutoff wavelength / wet height = 2.88
OK
```
